# The Permeation Time Lag of an Initially Empty Oxide Membrane

## Diffusivity from a delay

A thin window of silicon dioxide, supported by a silicon frame, separates a chamber of hydrogen from a pumped chamber with a detector. Both sides are evacuated until the oxide holds no hydrogen. Gas is then admitted on one side. The detector at first records almost nothing, then a growing flow, and finally a steady one.

The steady flow depends on the product of the diffusivity and the dissolved concentration, so by itself it cannot separate the two. The delay supplies the missing information. If the total amount that has passed is plotted against time, the late part of the curve is a straight line. Extended backwards, this line meets the time axis at a positive time \(\tau\), the **time lag**. For a membrane of thickness \(L\) and constant diffusivity \(D\), the result to be derived is

\[
\tau=\frac{L^2}{6D}. \tag{1}
\]

## The diffusion problem

Let \(x\) run from the inlet face, \(x=0\), to the outlet face, \(x=L\), and let \(c(x,t)\) be the number of dissolved H\(_2\) molecules per volume. The window is much wider than it is thick, so the flow is taken as one-dimensional. Fick's law gives the flux towards positive \(x\) as \(-D\,\partial c/\partial x\). If no molecules are trapped or consumed, the concentration in a thin slice changes only by the difference between the fluxes through its two sides:

\[
\frac{\partial c}{\partial t}
=-\frac{\partial}{\partial x}\left(-D\frac{\partial c}{\partial x}\right)
=D\frac{\partial^2c}{\partial x^2}. \tag{2}
\]

The last form requires \(D\) to be independent of position and concentration. The membrane starts empty, and for \(t>0\) its faces are held at fixed concentrations:

\[
c(x,0)=0,\qquad c(0,t)=c_0,\qquad c(L,t)=0. \tag{3}
\]

The outlet flux and the amount per area that has left are

\[
J(t)=-D\left.\frac{\partial c}{\partial x}\right|_{x=L},
\qquad Q(t)=\int_0^tJ(t')\,dt'. \tag{4}
\]

In the steady state \(\partial^2c/\partial x^2=0\), so the profile is a straight line between the two face values:

\[
c_s(x)=c_0\left(1-\frac{x}{L}\right),\qquad J_s=\frac{Dc_0}{L}. \tag{5}
\]

## Approach to the steady state

Write \(c=c_s+w\). The difference \(w\) obeys (2), vanishes at both faces, and starts from \(w(x,0)=-c_0(1-x/L)\). A product \(X(x)T(t)\) satisfies (2) if

\[
\frac{1}{DT}\frac{dT}{dt}=\frac{1}{X}\frac{d^2X}{dx^2}=-k^2,
\]

because a function of \(t\) can equal a function of \(x\) only if both are constant. The zeros of \(w\) at the faces select \(X=\sin kx\) with \(k=n\pi/L\) and \(n=1,2,\ldots\), and then \(T=e^{-k^2Dt}\). The coefficient of each sine follows from the initial profile:

\[
b_n=-\frac{2c_0}{L}\int_0^L\left(1-\frac{x}{L}\right)\sin kx\,dx .
\]

Integration by parts gives

\[
\int_0^L\left(1-\frac{x}{L}\right)\sin kx\,dx
=\left[-\left(1-\frac{x}{L}\right)\frac{\cos kx}{k}\right]_0^L
-\frac{1}{kL}\int_0^L\cos kx\,dx=\frac1k .
\]

The bracket contributes \(1/k\) from its lower limit, and the last integral vanishes because \(\sin n\pi=0\). Thus \(b_n=-2c_0/(n\pi)\), and

\[
c(x,t)=c_0\left(1-\frac{x}{L}\right)
-\sum_{n=1}^{\infty}\frac{2c_0}{n\pi}
\sin\frac{n\pi x}{L}\,e^{-n^2\pi^2Dt/L^2}. \tag{6}
\]

Every term of the sum decays. The slowest has the decay time \(L^2/(\pi^2D)\).

## A balance that contains the outlet flux alone

Integrating (2) over the membrane would bring in the fluxes at both faces. The detector does not measure the inlet flux, which is very large just after the gas is admitted. Multiplying by \(x\) first removes it. Define

\[
M(t)=\int_0^Lx\,c(x,t)\,dx .
\]

For \(t>0\), equation (2) and integration by parts give

\[
\begin{aligned}
\frac{dM}{dt}&=D\int_0^Lx\frac{\partial^2c}{\partial x^2}\,dx\\
&=D\left[x\frac{\partial c}{\partial x}\right]_0^L
-D\int_0^L\frac{\partial c}{\partial x}\,dx\\
&=DL\left.\frac{\partial c}{\partial x}\right|_{x=L}
-D\,[c(L,t)-c(0,t)].
\end{aligned}
\]

The bracket vanishes at \(x=0\) because of its factor \(x\). By (4), the first term is \(-LJ\). By (3), the second is \(+Dc_0\). Therefore

\[
\frac{dM}{dt}=Dc_0-LJ(t). \tag{7}
\]

The membrane starts empty, so \(M(0)=0\). Integrating (7) from zero to \(t\) and dividing by \(L\) gives

\[
Q(t)=J_st-\frac{M(t)}{L}. \tag{8}
\]

This holds at every time, not just late ones. The amount missing from \(J_st\) is fixed by what the membrane holds at that moment, weighted by the distance from the inlet.

At late times (6) shows that \(c\to c_s\), so

\[
M\to c_0\int_0^L\left(x-\frac{x^2}{L}\right)dx
=c_0\left(\frac{L^2}{2}-\frac{L^2}{3}\right)=\frac{c_0L^2}{6}. \tag{9}
\]

Inserting this in (8), and using \(c_0L=J_sL^2/D\) from (5),

\[
Q(t)\to J_st-\frac{c_0L}{6}
=J_s\left(t-\frac{L^2}{6D}\right). \tag{10}
\]

The line crosses zero at \(t=L^2/(6D)\), which is (1). The concentration \(c_0\) has cancelled: doubling it doubles both the missing amount and the slope.

## The inlet line

The amount that has entered, \(Q_{\rm in}\), exceeds \(Q\) by the content of the membrane. In the steady state this content is

\[
\int_0^Lc_s\,dx=\frac{c_0L}{2}=J_s\frac{L^2}{2D}.
\]

Adding it to (10) gives

\[
Q_{\rm in}(t)\to J_s\left(t-\frac{L^2}{6D}+\frac{L^2}{2D}\right)
=J_s\left(t+\frac{L^2}{3D}\right). \tag{11}
\]

The inlet line therefore meets the time axis at a negative time, \(-L^2/(3D)\). Of the stored amount \(c_0L/2\), two thirds appears as extra uptake at the inlet and one third as missing output. A measurement of gas loss upstream thus needs a different formula from a measurement of gas arrival downstream.

## How late is late enough?

The lag is neither the time of first arrival nor the time at which the flow becomes steady. To see what happens near \(t=\tau\), insert (6) in \(M\). The required integral is

\[
\int_0^Lx\sin kx\,dx
=\left[-\frac{x\cos kx}{k}\right]_0^L+\frac1k\int_0^L\cos kx\,dx
=-\frac{L^2(-1)^n}{n\pi}.
\]

Its minus sign cancels the minus sign in (6), so the sum enters \(M\) with a plus sign and \(Q\) with a minus sign:

\[
\frac{Q(t)}{J_s}=t-\frac{L^2}{6D}
-\frac{2L^2}{\pi^2D}\sum_{n=1}^{\infty}
\frac{(-1)^n}{n^2}e^{-n^2\pi^2Dt/L^2}. \tag{12}
\]

Differentiation gives the flux,

\[
\frac{J(t)}{J_s}=1+2\sum_{n=1}^{\infty}(-1)^n
e^{-n^2\pi^2Dt/L^2}. \tag{13}
\]

At \(t=\tau\) the exponents are \(-n^2\pi^2/6\). The first two terms give \(J/J_s\approx1-2(0.193)+2(0.0014)=0.617\). The flow has already reached 62% of its final value, whatever the values of \(L\), \(D\) and \(c_0\).

Suppose that a tangent to \(Q\) is drawn at a finite time \(t\). It meets the time axis at \(t_*=t-Q/J\). Let \(\varepsilon=e^{-\pi^2Dt/L^2}\) be small, and keep terms of first order in it. Then

\[
\frac{Q}{J_s}\approx t-\tau+\frac{2L^2}{\pi^2D}\varepsilon,
\qquad \frac{J_s}{J}\approx1+2\varepsilon,
\]

and multiplying the two expressions gives

\[
t_*\approx\tau-2\varepsilon\left(t-\tau+\frac{L^2}{\pi^2D}\right). \tag{14}
\]

In this late regime, a tangent drawn too early gives too short a lag and hence too large a diffusivity.

## Traps and a slow inlet

Suppose that the oxide also contains immobile traps holding \(n_t(x,t)\) molecules per volume, all empty at the start. Trapped molecules count towards the stored amount but do not diffuse, so (2) becomes

\[
\frac{\partial(c+n_t)}{\partial t}=D\frac{\partial^2c}{\partial x^2}. \tag{15}
\]

The steps leading to (8) are unchanged, except that \(M\) now contains \(c+n_t\). Once the traps have settled, there is no net exchange with them, and \(c\) again has the profile \(c_s\). The lag becomes

\[
\tau_t=\frac{L^2}{6D}+\frac{1}{Dc_0}\int_0^Lx\,n_t(x,\infty)\,dx. \tag{16}
\]

Take a trap density \(N_t\) and the equilibrium occupation \(n_t=N_tKc/(1+Kc)\), where \(K\) measures the binding. With \(b=Kc_0\) and \(u=1-x/L\), the integral in (16) equals \(N_tL^2I\), where

\[
I=\int_0^1(1-u)\frac{bu}{1+bu}\,du
=\frac12-\int_0^1\frac{1-u}{1+bu}\,du .
\]

The second form follows from \(bu/(1+bu)=1-1/(1+bu)\). Since

\[
\frac{1-u}{1+bu}=-\frac1b+\frac{1+1/b}{1+bu},
\]

the integration gives

\[
I=\frac12-\frac1b\left[\left(1+\frac1b\right)\ln(1+b)-1\right],
\qquad
\frac{\tau_t}{\tau}=1+\frac{6N_t}{c_0}I. \tag{17}
\]

There are two limits.

- **Weak binding**, \(b\ll1\): the integrand is approximately \((1-u)bu\), so \(I\approx b/6\) and \(\tau_t\approx\tau(1+KN_t)\). Equation (1) then yields the apparent diffusivity \(D/(1+KN_t)\). Changing \(c_0\) does not reveal the traps.
- **Strong binding**, \(b\gg1\): the traps fill, \(I\to1/2\), and the relative increase is \(3N_t/c_0\). Here the lag shortens as \(c_0\) is raised. This points to traps only if \(D\) is independent of concentration, since a diffusivity that rises with concentration also shortens the lag. For constant \(D\), the steady flux must be proportional to \(c_0\), by (5).

At fixed \(c_0\), \(N_t\) and \(K\), both parts of the lag scale as \(L^2\). Quadratic scaling with thickness is therefore no proof that traps are absent.

An inlet concentration that rises gradually, \(c(0,t)=c_0(1-e^{-t/t_v})\), can be treated in the same way. In (7), \(c_0\) is replaced by \(c(0,t)\), whose time integral is

\[
c_0\left[t-t_v(1-e^{-t/t_v})\right]\to c_0(t-t_v).
\]

The final profile is unchanged, so the lag increases by \(t_v\).

## A thermal-oxide window at 400 K

Consider a thermally grown SiO\(_2\) window with \(L=1000\) nm and a diameter of 1 mm, at 400 K with 100 Torr of H\(_2\) upstream. Rough typical material values are a diffusivity prefactor of \(6\times10^{-4}\) cm\(^2\)/s, an activation energy of 0.45 eV and \(c_0=10^{17}\) cm\(^{-3}\). With \(k_BT=0.03447\) eV,

\[
D=6\times10^{-4}\,e^{-0.45/0.03447}
=1.28\times10^{-9}\ \text{cm}^2/\text{s}.
\]

Since \(L=10^{-4}\) cm,

\[
\tau=\frac{10^{-8}}{6(1.284\times10^{-9})}=1.30\ \text{s},
\qquad
J_s=\frac{(1.284\times10^{-9})10^{17}}{10^{-4}}
=1.28\times10^{12}\ \text{cm}^{-2}\,\text{s}^{-1}.
\]

The flux, amount and tangent intercept develop as follows.

| \(t/\tau\) | \(J/J_s\) | \(Q\) (\(10^{12}\) cm\(^{-2}\)) | \(t_*\) (s) |
|---|---|---|---|
| 1 | 0.617 | 0.39 | 0.81 |
| 2 | 0.925 | 1.74 | 1.13 |
| 3 | 0.986 | 3.35 | 1.25 |
| 6 | 1.000 | 8.33 | 1.30 |

At \(t=3\tau\) the flux is within 1.5% of its final value, but the intercept is still about 4% below \(\tau\). Equation (14) explains the difference. About three quarters of the shortfall comes from the small error in slope, carried back over the interval \(t-\tau=2\tau\); the rest arises because \(Q\) still lies slightly above its late line.

Traps are the largest of the neglected effects sized here. For a rough density \(N_t=10^{16}\) cm\(^{-3}\) and an assumed \(b=100\), equation (17) gives \(I=0.463\) and an increase of \(6(0.1)(0.463)=28\%\), to 1.66 s. Completely filled traps would give 30%. An inlet rise time of 0.05 s adds 4% of \(\tau\).

Temperature matters through \(D\). Since \(\tau\propto e^{E_a/k_BT}\), where \(E_a\) is the activation energy,

\[
\frac{1}{\tau}\frac{d\tau}{dT}=-\frac{E_a}{k_BT^2},
\]

which is \(-3.3\%\) per kelvin here. Raising \(E_a\) by 0.02 eV at fixed prefactor multiplies the predicted lag by 1.79. The value 1.30 s is thus a rough prediction. A measured lag can determine \(D\) more closely, but only as well as the traps are known: with the traps assumed above, (1) would give a diffusivity 22% too low. These trap figures assume that capture is fast compared with \(\tau\). If an empty trap at the inlet needs 1.6 s to fill, the tangent at \(6\tau\) gives only \(1.09\tau\); if it needs 16 s, the tangent gives \(1.00\tau\) while the flux is already within 1% of \(J_s\), and the full 28% appears only at much later times.

The remaining effects are smaller:

- **Gas supply.** Kinetic theory gives \(1.2\times10^{23}\) impacts per cm\(^2\) per second, about \(10^{11}\) times \(J_s\). Arrival of gas does not limit the steady flow, though this does not exclude a slow entry step at the surface.
- **Downstream pressure.** In a closed volume of 0.1 litre at 300 K, the gas collected after \(6\tau\) reaches \(2\times10^{-8}\) Torr, a fraction \(2\times10^{-10}\) of the upstream pressure. The signal is correspondingly small: the steady flow is about \(10^{10}\) molecules per second, or \(3\times10^{-10}\) Torr litre/s. Chamber walls of about 100 cm\(^2\) releasing hydrogen at a rough \(10^{-12}\) Torr litre/(s cm\(^2\)), typical of baked steel, give a background of the same order, which must be measured and subtracted.
- **The rim.** About 0.4% of the window area lies within one thickness of the frame. If the frame blocks hydrogen, sideways flow in the oxide near the rim changes the lag by less than 1%.
- **Stretching.** The window is treated as a spherical cap without built-in stress, with a rough elastic modulus of 70 GPa and Poisson ratio of 0.17. Solving the balance of pressure and tension numerically gives a bulge of about 15.5 µm and a tension of about 54 MPa. The resulting thinning shortens the lag by about 0.05%. The cap shape is an approximation: the equations of a clamped membrane give 15.6 µm, a radial tension falling from 61 MPa at the centre to 46 MPa at the rim, and 0.04%.

Of the departures from the model estimated here, traps move the lag most, by 28% for the assumed density. Their actual density depends on how the oxide was grown and treated. A real thermal-oxide window also carries built-in compression, which the stretching estimate leaves out. A flat window of these dimensions, clamped at its rim, buckles at a compression of only about 0.4 MPa, so a real one will usually be buckled, and the bulge and tension given above do not describe it. An oxide still attached to silicon, as in a transistor, is a different case: its far face is not held at zero concentration by a pump, and (1) cannot be applied to it without establishing that condition.
